**Chromium-doped NiO: pinned vacancies and parabolic growth**

For uniformly dissolved Cr³⁺ of site fraction $c$, the program examines $k=(D_Vc/4)\ln(P_o/P_i)$, where $X^2=2kt$, $D_V$ is the vacancy diffusivity, and $P_o$ and $P_i$ are the gas-side and metal-side oxygen pressures. It asserts that the defect balance agrees with direct minimization of an ideal free energy. It also asserts that growth constants from the coupled flux equations agree with the oxygen-potential integral, and with the closed form when holes are very mobile. Further assertions cover the opposite effects of donor and acceptor doping, the response to outer pressure, the hole-blocking formula and the limit for chromium confined to the inner scale. With the rough inputs at 1273 K, $c=0.001$ raises the growth constant about 20-fold, within 1% of the logarithmic law. Confining the chromium to the inner half of the scale lowers that factor to about 2. The output also gives illustrative estimates for pairing, grain-boundary transport, singly charged vacancies, electrons and space charge from assumed inputs. Pairing and grain-boundary transport could each reduce the acceleration far more than these estimates suggest.

## Numerical verification

```python
# Result under test: Cr3+ dissolved uniformly in NiO (cation fraction c) pins
# doubly charged nickel vacancies at v = c/2, so a scale with x^2 = 2 k t has
#     k = (D_V c / 4) ln(P_o / P_i)
# when c greatly exceeds the hole fraction h and holes dominate conduction.
# D_V, D_h: vacancy and hole diffusivities (cm2/s); P: oxygen pressure (atm);
# P_o, P_i: gas-side and metal-side pressures; K = v h^2 / sqrt(P).
# All defect fractions are per nickel site. Negative c means an acceptor.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

# Illustrative inputs for NiO growing on nickel. D_V and v_native together
# imply nickel lattice diffusion about ten times faster than single-crystal
# tracer fits, so native lattice growth is overstated.
T = 1273.0
P_o, P_i = 1.0, 5e-11
v_native = 1e-4
D_V = 2e-7
mobility_h = 0.4
c_example = 1e-3
hours = 10.0
kT = const.k * T / const.e
D_h = mobility_h * kT
K = v_native * (2 * v_native)**2
log_ratio = np.log(P_o / P_i)


def defects(P, c):
    """Vacancy and hole fractions from mass action and neutrality."""
    target = np.log(K) + 0.5 * np.log(P)
    if c >= 0:
        u = brentq(lambda y: np.log((c + np.exp(y)) / 2) + 2*y - target,
                   -40, 0, xtol=1e-13)
        h = np.exp(u)
        return (c + h) / 2, h
    u = brentq(lambda y: y + 2*np.log(2*np.exp(y) - c) - target,
               -60, 0, xtol=1e-13)
    v = np.exp(u)
    return v, 2*v - c


def wagner(c, low=P_i, high=P_o, Dh=D_h):
    """Growth constant from the oxygen-potential integral."""
    def integrand(logP):
        v, h = defects(np.exp(logP), c)
        return 0.5 * D_V * v / (1 + 4*D_V*v / (Dh*h))
    return quad(integrand, np.log(low), np.log(high),
                epsabs=0, epsrel=1e-9, limit=200)[0]


def nernst_planck(c, high=P_o, Dh=D_h):
    """Integrate coupled fluxes at unit inward vacancy flux.
    Returns growth constant, drift share, potential change in kT/e."""
    h_in, h_out = defects(P_i, c)[1], defects(high, c)[1]

    def gradients(logh):
        h = np.exp(logh)
        v = (c + h) / 2
        matrix = np.array([[D_V*h/2, -2*D_V*v], [Dh*h, Dh*h]])
        return np.linalg.solve(matrix, np.array([1.0, 2.0])), v

    def integral(kind):
        def integrand(logh):
            (dlogh, dphi), v = gradients(logh)
            weight = (1.0, -2*D_V*v*dphi, dphi)[kind]
            return weight / dlogh
        return quad(integrand, np.log(h_in), np.log(h_out),
                    epsabs=0, epsrel=1e-9, limit=200)[0]
    length = integral(0)
    return length, integral(1) / length, integral(2)


def closed_form(c):
    """Growth constant for perfectly mobile holes."""
    h_in, h_out = defects(P_i, c)[1], defects(P_o, c)[1]
    return D_V * (1.5*(h_out-h_in) + c*np.log(h_out/h_in))


def log_law(c, high=P_o):
    return D_V * c / 4 * np.log(high / P_i)


# Defect balance against direct minimization of the ideal free energy
for P in (P_i, P_o):
    def free_energy(logh):
        h = np.exp(logh)
        v = (c_example + h) / 2
        return (v*(-np.log(K) - 0.5*np.log(P)) + v*np.log(v) - v
                + h*np.log(h) - h)
    fit = minimize_scalar(free_energy, bounds=(-20, -5), method="bounded",
                          options={"xatol": 1e-9})
    # A flat minimum limits the attainable precision of its position
    assert abs(np.exp(fit.x) / defects(P, c_example)[1] - 1) < 1e-3

# Wagner integral and closed form against the coupled flux equations
fast_holes = 1e8
for c in (0.0, 1e-4, 1e-3, 1e-2, -1e-3):
    assert np.isclose(nernst_planck(c)[0], wagner(c), rtol=1e-5)
    assert np.isclose(nernst_planck(c, Dh=fast_holes)[0],
                      closed_form(c), rtol=1e-5)

k_native, drift_native, phi_native = nernst_planck(0.0)
k_doped, drift_doped, phi_doped = nernst_planck(c_example)
k_acceptor = nernst_planck(-c_example)[0]
v_out, h_out = defects(P_o, c_example)
v_in, h_in = defects(P_i, c_example)
assert k_acceptor < k_native < k_doped
assert abs(v_in / (c_example/2) - 1) < 0.001
assert abs(k_doped / log_law(c_example) - 1) < 0.03
assert abs(nernst_planck(1e-2, Dh=fast_holes)[0] / log_law(1e-2) - 1) < 0.005
assert abs(nernst_planck(0, Dh=fast_holes)[1] - 2/3) < 1e-5
assert drift_doped > 0.98

# Logarithmic response to outer oxygen pressure
P_low = 0.01
response_doped = nernst_planck(c_example, high=P_low)[0] / k_doped
response_native = nernst_planck(0, high=P_low)[0] / k_native
response_log = log_law(c_example, P_low) / log_law(c_example)
assert abs(response_doped / response_log - 1) < 0.02

# Pinned-vacancy formula with incomplete hole conduction
c_high = 1e-2
hole_one_atm = np.sqrt(2*K/c_high)
r = 2*c_high*D_V / (D_h*hole_one_atm)
k_blocked = D_V*c_high*np.log((P_o**0.25+r)/(P_i**0.25+r))
assert abs(k_blocked / nernst_planck(c_high)[0] - 1) < 0.005


def duplex(inner_fraction):
    """Series growth constant with Cr only in the inner layer."""
    def mismatch(logP):
        P = np.exp(logP)
        return (wagner(c_example, P_i, P)/inner_fraction
                - wagner(0, P, P_o)/(1-inner_fraction))
    middle = np.exp(brentq(mismatch, np.log(P_i)+1e-8, np.log(P_o)-1e-8))
    return wagner(c_example, P_i, middle) / inner_fraction


duplex_half, duplex_ninety = duplex(0.5), duplex(0.9)
assert k_native < duplex_half < k_native/(1-0.5)
assert duplex_half < duplex_ninety < k_native/(1-0.9)

# Alternative native defect mixture: half the vacancies singly charged at 1 atm
v2_ref = v_native/2
h_ref = 3*v2_ref
K_mixed, K_ionize = v2_ref*h_ref**2, h_ref


def mixed_vacancies(P, c):
    def imbalance(logh):
        h = np.exp(logh)
        v2 = K_mixed*np.sqrt(P)/h**2
        return c + h - 2*v2 - v2*h/K_ionize
    h = np.exp(brentq(imbalance, -30, 0, xtol=1e-12))
    v2 = K_mixed*np.sqrt(P)/h**2
    return v2 + v2*h/K_ionize


assert abs(mixed_vacancies(1.0, 0.0)/v_native - 1) < 1e-8
mixed_k = [quad(lambda q: 0.5*D_V*mixed_vacancies(np.exp(q), c),
                np.log(P_i), np.log(P_o), epsabs=0, epsrel=1e-8)[0]
           for c in (0.0, c_example)]


def free_vacancy_share(binding):
    """Unpaired vacancy share, twelve nearest-neighbour pair positions."""
    pair_constant = 12*np.exp(binding/kT)
    pairs = brentq(lambda a: a-pair_constant*(c_example-a)*(c_example/2-a),
                   0, c_example/2, xtol=1e-16)
    return 1 - pairs/(c_example/2)


# Assumed inputs for illustrating neglected effects. The real boundary/lattice
# diffusivity ratio may be more than ten times the value used here.
gap, permittivity, lattice_nm = 3.5, 12.0, 0.418
boundary_nm, grain_nm, boundary_ratio = 1.0, 5000.0, 1000.0
site_density = 4/(lattice_nm*1e-9)**3
charge_sum = 4*v_in + c_example + h_in
debye_nm = 1e9*np.sqrt(permittivity*const.epsilon_0*kT
                       / (const.e*site_density*charge_sum))
electron_fraction = np.exp(-gap/kT)/h_in
k_boundary = k_native*2*boundary_nm/grain_nm*boundary_ratio
boundary_enhancement = (k_doped+k_boundary)/(k_native+k_boundary)
assert electron_fraction < 0.01*c_example


def thickness(k):
    return 1e4*np.sqrt(2*k*hours*3600)


assert debye_nm < 0.001*1000*thickness(k_doped)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal energy kT", kT, "eV")
show("Gas-side oxygen pressure", P_o, "atm")
show("Metal-side oxygen pressure, rough input", P_i, "atm")
show("ln(P_o/P_i)", log_ratio)
show("Native vacancy fraction at 1 atm, rough input", v_native)
show("Defect constant K", K, "atm^-1/2")
show("Vacancy diffusivity, rough input", D_V, "cm2/s")
show("Hole mobility, rough input", mobility_h, "cm2/(V s)")
show("Hole diffusivity", D_h, "cm2/s")
show("Dissolved Cr fraction c", c_example)
show("Pinned vacancy fraction c/2", c_example/2)
show("Doped vacancy fraction, gas side", v_out)
show("Doped vacancy fraction, metal side", v_in)
show("Doped hole fraction, gas side", h_out)
show("Doped hole fraction, metal side", h_in)
show("Native k", k_native, "cm2/s")
show("Doped k, full transport", k_doped, "cm2/s")
show("Doped k, logarithmic law", log_law(c_example), "cm2/s")
show("Doped/native k ratio", k_doped/k_native)
show("Acceptor-doped/native k ratio, c=-0.001", k_acceptor/k_native)
show("Native drift share of vacancy flux", drift_native)
show("Doped drift share of vacancy flux", drift_doped)
show("Doped potential, gas minus metal side", kT*phi_doped, "V")
show("Growth time", hours, "h")
show("Native scale thickness", thickness(k_native), "um")
show("Doped scale thickness", thickness(k_doped), "um")
show("Reduced gas-side pressure", P_low, "atm")
show("Doped k(0.01 atm)/k(1 atm)", response_doped)
show("Log-law k(0.01 atm)/k(1 atm)", response_log)
show("Native k(0.01 atm)/k(1 atm)", response_native)
for c in (1e-4, 1e-3, 1e-2):
    k = nernst_planck(c)[0]
    v, h = defects(P_i, c)
    t_h = 1/(1+4*D_V*v/(D_h*h))
    print(f"c={c:.4g}: k/native={k/k_native:.4g}, "
          f"k/log law={k/log_law(c):.4g}, metal-side t_h={t_h:.4g}")
show("Pinned formula with hole blocking, c=0.01", k_blocked, "cm2/s")
show("k/native, Cr only in inner 50% of scale", duplex_half/k_native)
show("k/native, Cr only in inner 90% of scale", duplex_ninety/k_native)
show("Mixed-charge model, doped/native k", mixed_k[1]/mixed_k[0])
show("Mixed-charge doped k/log law", mixed_k[1]/log_law(c_example))
for binding in (0.3, 0.5):
    show(f"Unpaired vacancy share, assumed binding {binding} eV",
         free_vacancy_share(binding))
show("Band gap, rough input", gap, "eV")
show("Metal-side electron fraction estimate", electron_fraction)
show("Relative permittivity, rough input", permittivity)
show("NiO lattice constant, rough input", lattice_nm, "nm")
show("Debye length estimate", debye_nm, "nm")
show("Grain-boundary width, rough input", boundary_nm, "nm")
show("Grain size, rough input", grain_nm, "nm")
show("Boundary/lattice diffusivity ratio, assumed", boundary_ratio)
show("Boundary/native lattice k ratio", k_boundary/k_native)
show("Doped/native k ratio with boundary path", boundary_enhancement)
print("no test failed")
```

Running it gives:

```
Temperature: 1273 K
Thermal energy kT: 0.1097 eV
Gas-side oxygen pressure: 1 atm
Metal-side oxygen pressure, rough input: 5e-11 atm
ln(P_o/P_i): 23.72
Native vacancy fraction at 1 atm, rough input: 0.0001
Defect constant K: 4e-12 atm^-1/2
Vacancy diffusivity, rough input: 2e-07 cm2/s
Hole mobility, rough input: 0.4 cm2/(V s)
Hole diffusivity: 0.04388 cm2/s
Dissolved Cr fraction c: 0.001
Pinned vacancy fraction c/2: 0.0005
Doped vacancy fraction, gas side: 0.0005429
Doped vacancy fraction, metal side: 0.0005001
Doped hole fraction, gas side: 8.583e-05
Doped hole fraction, metal side: 2.378e-07
Native k: 5.885e-11 cm2/s
Doped k, full transport: 1.196e-09 cm2/s
Doped k, logarithmic law: 1.186e-09 cm2/s
Doped/native k ratio: 20.32
Acceptor-doped/native k ratio, c=-0.001: 0.01349
Native drift share of vacancy flux: 0.6667
Doped drift share of vacancy flux: 0.9928
Doped potential, gas minus metal side: -0.6419 V
Growth time: 10 h
Native scale thickness: 20.58 um
Doped scale thickness: 92.79 um
Reduced gas-side pressure: 0.01 atm
Doped k(0.01 atm)/k(1 atm): 0.7976
Log-law k(0.01 atm)/k(1 atm): 0.8058
Native k(0.01 atm)/k(1 atm): 0.4537
c=0.0001: k/native=2.717, k/log law=1.348, metal-side t_h=0.9988
c=0.001: k/native=20.32, k/log law=1.008, metal-side t_h=0.9631
c=0.01: k/native=174.7, k/log law=0.8671, metal-side t_h=0.4521
Pinned formula with hole blocking, c=0.01: 1.028e-08 cm2/s
k/native, Cr only in inner 50% of scale: 1.991
k/native, Cr only in inner 90% of scale: 9.184
Mixed-charge model, doped/native k: 24.91
Mixed-charge doped k/log law: 1.034
Unpaired vacancy share, assumed binding 0.3 eV: 0.8537
Unpaired vacancy share, assumed binding 0.5 eV: 0.5327
Band gap, rough input: 3.5 eV
Metal-side electron fraction estimate: 5.853e-08
Relative permittivity, rough input: 12
NiO lattice constant, rough input: 0.418 nm
Debye length estimate: 0.6653 nm
Grain-boundary width, rough input: 1 nm
Grain size, rough input: 5000 nm
Boundary/lattice diffusivity ratio, assumed: 1000
Boundary/native lattice k ratio: 0.4
Doped/native k ratio with boundary path: 14.8
no test failed
```
